**Angular dephasing and field-like torque: metal contact versus tunnel barrier**

The program tests how barrier selection of near-normal electrons affects transverse-spin dephasing in a free-electron ferromagnet. The complex spin current S(x) has its damping-like component along x and its field-like component along y; u is the squared parallel wave number, and ℓ sets the large-depth decay |S(x)/S(0)| → ℓ/x. The program asserts that the closed-form spin currents agree with numerical wave matching and finite-difference slopes, that spin current is conserved at the interface, and that its loss inside the magnet equals exchange precession. It also asserts the asymptotic decay, the thick-barrier trend of ℓ, and the vanishing thick-layer field-like torque of a metal contact in two cases. The output gives ℓ = 4.21 Å for the metal and 85.70 Å for the 10 Å barrier. Over one precession period of depth, the rms field-like torque per entering transverse spin current is 0.10 for the metal and 0.66 for the junction, and exchanging weights and phases attributes most of this difference to the angular weight. In a thick magnet only the surface phase remains, and the four band choices show that angular selection can either protect or reduce its contribution.

## Numerical verification

```python
"""
Claim under test: a tunnel barrier selects near-normal electrons and so weakens
the dephasing of transverse spin in a ferromagnet. The field-like torque at
finite depth is then large relative to the entering transverse spin current.
In a thick magnet only the phase set at the surface survives.

Model: free electrons, magnetization z, incident spin x, one-sided incidence.
u = squared parallel wave number; k, ku, kd = normal wave numbers in the lead,
majority and minority bands; kappa = barrier decay constant.
Complex spin current = x component + i * y component.
Damping-like torque is x; field-like torque is y.
Energies are in eV, lengths in angstrom. Torque is spin current lost with depth.
"""
import numpy as np
from scipy import constants as const

HBAR2_2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e20
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
BARRIER = 1.0
WIDTH = 10.0
MAIN = (5.0, 5.0, 2.5)  # kinetic energies: lead, majority, minority


def wave_numbers(bands, u):
    lead, major, minor = [energy / HBAR2_2M for energy in bands]
    k = np.sqrt(lead - u)
    ku = np.sqrt(major - u + 0j)
    kd = np.sqrt(minor - u + 0j)
    kappa = np.sqrt(BARRIER / HBAR2_2M + u)
    return k, ku, kd, kappa


def panel_rule(low, high, panels=300, order=8):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(low, high, panels + 1)
    half = np.diff(edges) / 2
    middle = (edges[:-1] + edges[1:]) / 2
    points = middle[:, None] + half[:, None] * nodes
    return points.ravel(), (half[:, None] * weights).ravel()


def angular_grid(bands):
    """Quadrature in u, smooth at the minority-band threshold."""
    lead, _, minor = [energy / HBAR2_2M for energy in bands]
    if lead <= minor:
        k, dk = panel_rule(0, np.sqrt(lead))
        return lead - k**2, 2 * k * dk
    p, dp = panel_rule(0, np.sqrt(minor))
    angle, da = panel_rule(0, np.pi / 2)
    reach = lead - minor
    u = np.concatenate([minor - p**2, minor + reach * np.sin(angle)**2])
    du = np.concatenate([2 * p * dp, reach * np.sin(2 * angle) * da])
    return u, du


def surface_current(bands, u, width):
    """Closed form at the magnet surface; width zero means metal contact."""
    k, ku, kd, kappa = wave_numbers(bands, u)
    if width == 0:
        tu, td = 2 * k / (k + ku), 2 * k / (k + kd)
    else:
        entry = 2 * k / (k + 1j * kappa) * np.exp(-kappa * width)
        tu = entry * 2 * kappa / (kappa - 1j * ku)
        td = entry * 2 * kappa / (kappa - 1j * kd)
    return (ku.conj() + kd) * tu.conj() * td / (2 * k)


def current_at(bands, u, du, surface, depths):
    _, ku, kd, _ = wave_numbers(bands, u)
    depths = np.atleast_1d(depths)
    phase = np.exp(1j * np.outer(depths, kd - ku.conj()))
    return phase @ (surface * du)


def match_waves(k, k_spin, kappa, width):
    """Solve continuity of wave and slope at both barrier faces."""
    matrix = np.zeros((len(k), 4, 4), complex)
    rhs = np.zeros((len(k), 4, 1), complex)
    fall, rise = np.exp(-kappa * width), np.exp(kappa * width)
    matrix[:, 0, 0] = 1
    matrix[:, 0, 1] = -1
    matrix[:, 0, 2] = -1
    matrix[:, 1, 0] = -1j * k
    matrix[:, 1, 1] = kappa
    matrix[:, 1, 2] = -kappa
    matrix[:, 2, 1] = fall
    matrix[:, 2, 2] = rise
    matrix[:, 2, 3] = -1
    matrix[:, 3, 1] = -kappa * fall
    matrix[:, 3, 2] = kappa * rise
    matrix[:, 3, 3] = -1j * k_spin
    rhs[:, 0, 0] = -1
    rhs[:, 1, 0] = -1j * k
    answer = np.linalg.solve(matrix, rhs)[:, :, 0]
    return answer[:, 0], answer[:, 3]


def direct_model(bands, width, count=4000):
    """Independent channel sum using matched waves and numerical slopes."""
    lead = bands[0] / HBAR2_2M
    step = lead / count
    u = (np.arange(count) + 0.5) * step
    k, ku, kd, kappa = wave_numbers(bands, u)
    ru, tu = match_waves(k, ku, kappa, width)
    rd, td = match_waves(k, kd, kappa, width)

    def up(x):
        return tu * np.exp(1j * ku * x)

    def down(x):
        return td * np.exp(1j * kd * x)

    def current(x):
        h = 1e-3
        slope_up = (up(x + h) - up(x - h)) / (2 * h)
        slope_down = (down(x + h) - down(x - h)) / (2 * h)
        value = up(x).conj() * slope_down - slope_up.conj() * down(x)
        return np.sum(value / (2j * k)) * step

    def density(x):
        return np.sum(up(x).conj() * down(x) / k) * step

    lead_current = np.sum(1 - ru.conj() * rd) * step
    return current, density, lead_current


def field_ratio(value):
    return value.imag / value.real


# Closed amplitudes against direct matching; spin conservation and torque law.
u, du = angular_grid(MAIN)
for width in (0.0, WIDTH):
    current, density, lead_current = direct_model(MAIN, width)
    surface = surface_current(MAIN, u, width)
    formula = current_at(MAIN, u, du, surface, [0, 20])
    scale = abs(formula[0])
    assert abs(current(0) - formula[0]) < 2e-3 * scale
    assert abs(current(20) - formula[1]) < 2e-3 * scale
    assert abs(current(0) - lead_current) < 1e-5 * scale
    h = 0.01
    slope = (current(7 + h) - current(7 - h)) / (2 * h)
    exchange = (MAIN[1] - MAIN[2]) / HBAR2_2M
    precession = -0.5j * exchange * density(7)
    assert abs(slope - precession) < 1e-3 * abs(precession)

# Two cases in which a metal contact has no thick-layer field-like torque.
for bands in (MAIN, (2.0, 5.0, 2.5)):
    lead_current = direct_model(bands, 0.0)[2]
    assert abs(field_ratio(lead_current)) < 1e-8

metal = surface_current(MAIN, u, 0.0)
tunnel = surface_current(MAIN, u, WIDTH)
metal_total, tunnel_total = np.sum(metal * du), np.sum(tunnel * du)
zero = np.array([0.0])
k0, ku0, kd0, kappa0 = [v[0].real for v in wave_numbers(MAIN, zero)]
delta0 = ku0 - kd0
beta = (1 / kd0 - 1 / ku0) / 2
period = 2 * np.pi / delta0


def dephasing_length(width):
    total = np.sum(surface_current(MAIN, u, width) * du)
    return abs(surface_current(MAIN, zero, width)[0]) / (beta * abs(total))


length_metal = dephasing_length(0.0)
length_tunnel = dephasing_length(WIDTH)
far_metal = abs(current_at(MAIN, u, du, metal, 200)[0] / metal_total)
far_tunnel = abs(current_at(MAIN, u, du, tunnel, 2000)[0] / tunnel_total)
assert abs(far_metal * 200 / length_metal - 1) < 0.02
assert abs(far_tunnel * 2000 / length_tunnel - 1) < 0.03
assert abs(length_metal * beta * k0**2 - 1) < 1e-8
estimate10 = WIDTH / (kappa0 * beta)
estimate40 = 40 / (kappa0 * beta)
length40 = dephasing_length(40.0)
error10 = abs(estimate10 / length_tunnel - 1)
error40 = abs(estimate40 / length40 - 1)
assert error40 < 0.1 and error40 < error10 / 2

print(f"Lead and majority kinetic energies: {MAIN[0]:.1f}, {MAIN[1]:.1f} eV")
print(f"Minority kinetic energy: {MAIN[2]:.1f} eV")
print(f"Barrier height, width: {BARRIER:.1f} eV, {WIDTH:.1f} angstrom")
print(f"Normal k: lead {k0:.4f}, majority {ku0:.4f} 1/angstrom")
print(f"Normal k: minority {kd0:.4f}, kappa {kappa0:.4f} 1/angstrom")
print(f"Precession wave number at normal incidence: {delta0:.4f} 1/angstrom")
print(f"Precession period: {period:.2f} angstrom")
print(f"Beta: {beta:.4f} angstrom")
for degrees in (0, 15, 30, 40):
    uu = np.array([(k0 * np.sin(np.radians(degrees)))**2])
    _, a, b, _ = wave_numbers(MAIN, uu)
    phase20 = 20 * (a[0] - b[0]).real
    print(f"Angle {degrees} deg: phase at 20 angstrom {phase20:.3f} rad")
threshold = np.degrees(np.arcsin(kd0 / k0))
print(f"Minority wave evanescent beyond: {threshold:.1f} deg")
for name, surface in (("metal", metal), ("tunnel", tunnel)):
    weight = abs(surface) * du
    mean = np.sum(weight * u) / np.sum(weight) / k0**2
    print(f"Mean sin^2(angle), {name}: {mean:.4f} (no unit)")
print(f"Entering spin current, tunnel/metal: "
      f"{abs(tunnel_total / metal_total):.3e} (no unit)")
print(f"Dephasing length, metal: {length_metal:.2f} angstrom = "
      f"{length_metal / BOHR:.2f} bohr")
print(f"Dephasing length, tunnel: {length_tunnel:.2f} angstrom = "
      f"{length_tunnel / BOHR:.2f} bohr")
print(f"Length ratio, tunnel/metal: {length_tunnel / length_metal:.2f}")
print(f"Thick-barrier length estimate, 10 angstrom: {estimate10:.2f} angstrom")
print(f"40 angstrom barrier: length {length40:.2f}, "
      f"estimate {estimate40:.2f} angstrom")

print("Below: torque / magnitude of entering transverse spin current")
for depth in (5, 10, 20, 30, 50):
    for name, surface, total in (("metal", metal, metal_total),
                                 ("tunnel", tunnel, tunnel_total)):
        remaining = current_at(MAIN, u, du, surface, depth)[0]
        torque = (total - remaining) / abs(total)
        print(f"{depth} angstrom {name}: left {abs(remaining/total):.3f}, "
              f"damping {torque.real:.3f}, field {torque.imag:.3f}")

# Exchange angular weights and surface phases to separate their effects.
barrier_phase = tunnel / abs(tunnel)
cases = {
    "metal weight, metal phase": metal,
    "barrier weight, metal phase": abs(tunnel) * metal / abs(metal),
    "metal weight, barrier phase": abs(metal) * barrier_phase,
    "barrier weight, barrier phase": tunnel,
}
window = 20 + (np.arange(300) + 0.5) * period / 300
rms = []
print(f"RMS field-like torque, depths 20 to {20 + period:.2f} angstrom:")
for name, surface in cases.items():
    total = np.sum(surface * du)
    remaining = current_at(MAIN, u, du, surface, window)
    field = (total - remaining).imag / abs(total)
    rms.append(np.sqrt(np.mean(field**2)))
    print(f"  {name}: {rms[-1]:.4f} (no unit)")
assert rms[3] > 3 * rms[0]
assert rms[1] > 3 * rms[0]
assert rms[2] < 0.5 * rms[3]

normal_ratio = field_ratio(surface_current(MAIN, zero, WIDTH)[0])
print(f"Normal-incidence surface field/damping: {normal_ratio:.4f} (no unit)")
print("Thick-layer field/damping; energies lead, majority, minority in eV:")
ratios = {}
for bands in (MAIN, (4.0, 5.0, 2.5), (5.0, 5.0, 3.5), (2.0, 5.0, 2.5)):
    grid, weight = angular_grid(bands)
    contact = surface_current(bands, grid, 0.0)
    barrier = surface_current(bands, grid, WIDTH)
    mixed = abs(contact) * barrier / abs(barrier)
    values = [field_ratio(np.sum(item * weight))
              for item in (contact, barrier, mixed)]
    ratios[bands] = values
    print(f"  {bands}: metal {values[0]+0:.4f}, tunnel {values[1]:.4f}, "
          f"metal weight + barrier phase {values[2]:.4f}")
assert abs(ratios[MAIN][2]) < 0.5 * abs(ratios[MAIN][1])
mismatch = ratios[(4.0, 5.0, 2.5)]
assert 1e-3 < abs(mismatch[0]) < abs(mismatch[1])
propagating = ratios[(2.0, 5.0, 2.5)]
assert abs(propagating[2]) > abs(propagating[1])

print("all tests passed")
```

It prints:

```
Lead and majority kinetic energies: 5.0, 5.0 eV
Minority kinetic energy: 2.5 eV
Barrier height, width: 1.0 eV, 10.0 angstrom
Normal k: lead 1.1456, majority 1.1456 1/angstrom
Normal k: minority 0.8100, kappa 0.5123 1/angstrom
Precession wave number at normal incidence: 0.3355 1/angstrom
Precession period: 18.73 angstrom
Beta: 0.1808 angstrom
Angle 0 deg: phase at 20 angstrom 6.711 rad
Angle 15 deg: phase at 20 angstrom 7.054 rad
Angle 30 deg: phase at 20 angstrom 8.386 rad
Angle 40 deg: phase at 20 angstrom 10.800 rad
Minority wave evanescent beyond: 45.0 deg
Mean sin^2(angle), metal: 0.5000 (no unit)
Mean sin^2(angle), tunnel: 0.0524 (no unit)
Entering spin current, tunnel/metal: 4.335e-06 (no unit)
Dephasing length, metal: 4.21 angstrom = 7.96 bohr
Dephasing length, tunnel: 85.70 angstrom = 161.95 bohr
Length ratio, tunnel/metal: 20.33
Thick-barrier length estimate, 10 angstrom: 107.97 angstrom
40 angstrom barrier: length 406.34, estimate 431.87 angstrom
Below: torque / magnitude of entering transverse spin current
5 angstrom metal: left 0.457, damping 1.309, field 0.336
5 angstrom tunnel: left 0.993, damping 1.323, field 0.767
10 angstrom metal: left 0.312, damping 1.131, field -0.283
10 angstrom tunnel: left 0.980, damping 1.836, field -0.655
20 angstrom metal: left 0.187, damping 1.005, field 0.187
20 angstrom tunnel: left 0.941, damping 0.370, field 0.544
30 angstrom metal: left 0.132, damping 0.954, field -0.124
30 angstrom tunnel: left 0.894, damping 1.327, field -0.994
50 angstrom metal: left 0.082, damping 0.936, field -0.052
50 angstrom tunnel: left 0.796, damping 0.820, field -0.946
RMS field-like torque, depths 20 to 38.73 angstrom:
  metal weight, metal phase: 0.1003 (no unit)
  barrier weight, metal phase: 0.6442 (no unit)
  metal weight, barrier phase: 0.1053 (no unit)
  barrier weight, barrier phase: 0.6560 (no unit)
Normal-incidence surface field/damping: -0.1444 (no unit)
Thick-layer field/damping; energies lead, majority, minority in eV:
  (5.0, 5.0, 2.5): metal -0.0000, tunnel -0.1700, metal weight + barrier phase -0.0038
  (4.0, 5.0, 2.5): metal -0.0728, tunnel -0.1697, metal weight + barrier phase -0.2191
  (5.0, 5.0, 3.5): metal -0.0000, tunnel -0.0821, metal weight + barrier phase -0.0087
  (2.0, 5.0, 2.5): metal 0.0000, tunnel -0.1679, metal weight + barrier phase -0.2491
all tests passed
```
